**Closed-shell MP2 nuclear gradient from relaxed densities**

The program evaluates dE/dx = V^x + γ·h^x + ½Γ·g^x − W·S^x for all-electron closed-shell MP2, where γ = D⁰ + P + z blocks is the relaxed one-particle density, Γ the two-particle response density, W the multiplier of orthonormality, and z the solution of Az = −L, with A a quarter of the real RHF orbital Hessian. It asserts the stationarity, minimum property and rotation invariance of the Hylleraas functional, and, for the four-electron model, compares that functional and P with a determinant-space evaluation in noncanonical orbitals with random amplitudes. It asserts that the orbital derivative X and the matrix A match finite differences, that X is symmetric at the solution and loses symmetry when z is dropped or the amplitudes are perturbed, and that W equals the generalised Fock matrix built from γ and Γ. It asserts that γ, Γ and W reproduce, within 10⁻⁷, finite differences of the reconverged canonical energy under separate perturbations of h, g and S, including the trace rule ΣΓ_pprr = N(N−1) − 2 tr P_oo and the dipole. The assembled RHF and MP2 gradients are asserted against displaced geometries, with vanishing net force and torque, and with a torque but no net force when z is omitted. For a four-proton, four-electron model in 6-31G** the output shows E₂ = −0.0552445 Eh, agreement with finite differences to 6×10⁻¹² Eh/bohr, and an error of 3.6×10⁻³ Eh/bohr without z. A six-electron model with charges 3, 1, 1, 1 in 6-31G gives 1×10⁻¹⁰ and 2.0×10⁻³ Eh/bohr for the same two quantities.

## Verification by program

```python
# Closed-shell all-electron MP2 nuclear gradient from a Lagrangian (atomic units):
#   dE/dx = Vnn^x + sum gam h^x + 1/2 sum Gam (mn|ls)^x - sum W S^x
# i,j,k occupied, a,b,c virtual, p,q,r,s any MO; t[i,j,a,b] amplitudes, tt = 2t - t(a<->b);
# P: oo and vv second-order density; z[a,i]: multiplier of f_ai = 0; D = P + z blocks;
# D0 = 2 on occupied diagonal; gam = D0 + D relaxed density; Gam two-particle density;
# W: multiplier of orthonormality (energy-weighted density); G[D] = J[D] - K[D]/2;
# X[p,q] = half the derivative of E_HF + E_Hylleraas + 2 z.f under C -> C(1+U);
# A: quarter of the real RHF orbital Hessian; A z = -Lvec is the Z-vector equation.
# Independent roads: determinant-space algebra, and finite differences of the canonical
# RHF+MP2 energy reconverged with perturbed h, g, S or displaced nuclei.
import numpy as np
from scipy.linalg import expm, block_diag
from scipy.constants import physical_constants as pc
from pyscf import gto
from pyscf.fci import direct_spin1 as fci
from pyscf.ci import cisd

rng = np.random.default_rng(7)
def es(*a): return np.einsum(*a, optimize=True)
def fd(f, h): return (8*(f(h)-f(-h)) - (f(2*h)-f(-2*h)))/(12*h)
def four(g, M): return es('pqrs,pi,qj,rk,sl->ijkl', g, M, M, M, M)
def tilde(t): return 2*t - t.transpose(0, 1, 3, 2)
def row(label, v, unit): print(label, ' '.join('%.7f' % x for x in np.atleast_1d(v)), unit)

def integrals(sym, R, basis):
    mol = gto.M(atom=list(zip(sym, R.tolist())), unit='Bohr', basis=basis, verbose=0)
    return mol, mol.intor('int1e_ovlp'), mol.intor('int1e_kin')+mol.intor('int1e_nuc'), mol.intor('int2e')

def rhf(S, h, g, no, dm):
    n = len(S); Gm = (g - 0.5*g.transpose(0, 2, 1, 3)).reshape(n*n, n*n)
    s, U = np.linalg.eigh(S); Xo = (U/np.sqrt(s)) @ U.T
    Fs, Es = [], []
    for it in range(300):
        F = h + (Gm @ dm.ravel()).reshape(n, n)
        err = (Xo @ (F@dm@S - S@dm@F) @ Xo).ravel()
        if it > 0 and abs(err).max() < 1e-11:
            e, V = np.linalg.eigh(Xo@F@Xo)
            return 0.5*np.sum(dm*(h+F)), e, Xo@V, dm
        Fx = F
        if it > 0:
            if Es:
                c = np.linalg.lstsq(np.array([x-err for x in Es]).T, -err, rcond=None)[0]
                Fx = F + sum(ck*(x-F) for ck, x in zip(c, Fs))
            Fs = (Fs+[F])[-7:]; Es = (Es+[err])[-7:]
        C = Xo @ np.linalg.eigh(Xo@Fx@Xo)[1]
        dm = 2*C[:, :no] @ C[:, :no].T
    raise RuntimeError('SCF not converged')

def denominators(e, no):
    d = e[:no, None] - e[None, no:]
    return d[:, None, :, None] + d[None, :, None, :]

def canonical_energy(S, h, g, no, dm):   # electronic [RHF, RHF+MP2] from the canonical sum
    ehf, e, C, _ = rhf(S, h, g, no, dm)
    K = es('pqrs,pi,qa,rj,sb->ijab', g, C[:, :no], C[:, no:], C[:, :no], C[:, no:])
    return np.array([ehf, ehf + np.sum(K*(2*K-K.transpose(0, 1, 3, 2))/denominators(e, no))])

def fock(hm, gm, no):
    return hm + 2*np.einsum('pqkk->pq', gm[:, :, :no, :no]) - np.einsum('pkkq->pq', gm[:, :no, :no, :])

def hylleraas(t, f, gm, no):
    fo, fv = f[:no, :no], f[no:, no:]
    r = es('ac,ijcb->ijab', fv, t) + es('bc,ijac->ijab', fv, t) \
        - es('ki,kjab->ijab', fo, t) - es('kj,ikab->ijab', fo, t)
    return np.sum(tilde(t)*(2*gm[:no, no:, :no, no:].transpose(0, 2, 1, 3) + r))

def p_density(t):
    tt = tilde(t)
    return block_diag(-2*es('ikab,jkab->ij', tt, t), 2*es('ijac,ijbc->ab', tt, t))

def study(sym, R, basis, show):
    mol, S, h, g = integrals(sym, R, basis)
    n, N = mol.nao, mol.nelectron; no = N//2; nv = n-no
    o, v = slice(0, no), slice(no, n)
    ehf, e, C, dm = rhf(S, h, g, no, np.zeros((n, n)))
    hm, gm = C.T@h@C, four(g, C); f = fock(hm, gm, no)
    K = gm[o, v, o, v].transpose(0, 2, 1, 3)
    t = K/denominators(e, no); tt = tilde(t); e2 = np.sum(tt*K)
    D0 = np.diag([2.0]*no + [0.0]*nv)
    def rand_t(s):
        x = rng.normal(size=t.shape); return s*(x + x.transpose(1, 0, 3, 2))
    def rand_sym():
        x = rng.normal(size=(n, n)); x += x.T; return 0.5*x/np.linalg.norm(x, 2)
    def G(D): return es('pqrs,rs->pq', gm, D) - 0.5*es('prqs,rs->pq', gm, D)
    def relaxed(t_, z_):
        D = p_density(t_); D[v, o] = z_; D[o, v] = z_.T; return D
    def xmat(t_, z_):
        D = relaxed(t_, z_); X = e[:, None]*D
        X[:, o] += 2*np.diag(e)[:, o] + 2*G(D)[:, o] + 2*es('ijab,pajb->pi', tilde(t_), gm[:, v, o, v])
        X[:, v] += 2*es('ijab,pijb->pa', tilde(t_), gm[:, o, o, v])
        return X
    # Hylleraas functional: value, stationarity, minimum, rotation invariance
    dt = rand_t(0.02)
    assert abs(hylleraas(t, f, gm, no) - e2) < 1e-10
    assert abs(fd(lambda s: hylleraas(t+s*dt, f, gm, no), 0.1)) < 1e-9
    assert hylleraas(t+dt, f, gm, no) > e2 + 1e-4
    Qo = np.linalg.qr(rng.normal(size=(no, no)))[0]; Qv = np.linalg.qr(rng.normal(size=(nv, nv)))[0]
    Q = block_diag(Qo, Qv); hq, gq = Q.T@hm@Q, four(gm, Q); fq = fock(hq, gq, no)
    assert abs(hylleraas(es('ijab,ik,jl,ac,bd->klcd', t, Qo, Qo, Qv, Qv), fq, gq, no) - e2) < 1e-10
    if show:   # determinant-space definition, noncanonical orbitals, random amplitudes
        ne = (no, no); c1 = np.zeros((no, nv))
        ref = cisd.to_fcivec(cisd.amplitudes_to_cisdvec(1.0, c1, 0*dt), n, N)
        psi = cisd.to_fcivec(cisd.amplitudes_to_cisdvec(0.0, c1, dt), n, N)
        Href = fci.contract_2e(fci.absorb_h1e(hq, gq, n, ne, 0.5), ref, n, ne)
        Fpsi = fci.contract_1e(0.5*(fq+fq.T), psi, n, ne)
        nrm = np.sum(psi*psi)
        edet = 2*np.sum(psi*Href) + np.sum(psi*Fpsi) - 2*np.trace(fq[o, o])*nrm
        assert abs(np.sum(ref*Href) - ehf) < 1e-9
        assert abs(edet - hylleraas(dt, fq, gq, no)) < 1e-9
        dP = fci.make_rdm1(psi, n, ne) - nrm*D0 - p_density(dt)
        assert abs(dP[o, o]).max() < 1e-10 and abs(dP[v, v]).max() < 1e-10
    # X against the derivative of the functional for arbitrary t, z and nonorthogonal U
    def functional(M, t_, z_):
        h_, g_ = M.T@hm@M, four(gm, M); f_ = fock(h_, g_, no)
        return np.trace((h_+f_)[o, o]) + hylleraas(t_, f_, g_, no) + 2*np.sum(z_*f_[v, o])
    U = rng.normal(size=(n, n)); U /= np.linalg.norm(U); zr = 0.1*rng.normal(size=(nv, no))
    assert abs(fd(lambda s: functional(np.eye(n)+s*U, dt, zr), 1e-2) - 2*np.sum(xmat(dt, zr)*U)) < 1e-8
    # Z-vector equation; A against the curvature of the RHF energy
    A = 4*gm[v, o, v, o] - gm[v, v, o, o].transpose(0, 2, 1, 3) - gm[v, o, o, v].transpose(0, 2, 3, 1)
    A = A.reshape(nv*no, nv*no) + np.diag((e[v, None]-e[None, o]).ravel())
    k = rng.normal(size=(nv, no)); k /= np.linalg.norm(k)
    kap = np.zeros((n, n)); kap[v, o] = k; kap[o, v] = -k.T
    Er = lambda s: functional(expm(s*kap), 0*t, 0*k); s0 = 5e-3
    curv = (16*(Er(s0)+Er(-s0)) - Er(2*s0) - Er(-2*s0) - 30*Er(0.0))/(12*s0**2)
    assert abs(curv - 4*k.ravel()@A@k.ravel()) < 1e-6
    amin = np.linalg.eigvalsh(A)[0]; assert amin > 0.01
    P = p_density(t)
    Lvec = 2*G(P)[v, o] + 2*es('ijbc,abjc->ai', tt, gm[v, v, o, v]) - 2*es('jkab,ijkb->ai', tt, gm[o, o, o, v])
    z = -np.linalg.solve(A, Lvec.ravel()).reshape(nv, no)
    X = xmat(t, z); Xz = xmat(t, 0*z); Xt = xmat(t+dt, z)
    assert abs(X-X.T).max() < 1e-9 and abs(Xz-Xz.T)[v, o].max() > 1e-4
    assert abs(Xt-Xt.T)[o, o].max() > 1e-5 and abs(Xt-Xt.T)[v, v].max() > 1e-5
    # densities
    def densities(D, tt_):
        W = 0.5*(e[:, None]+e[None, :])*D
        a = es('jkab,ikab->ij', tt_, K); W[o, o] += 2*np.diag(e[o]) + 2*G(D)[o, o] + a + a.T
        b = es('ijbc,ijac->ab', tt_, K); W[v, v] += b + b.T
        W[v, o] = D[v, o]*e[None, o] + 2*es('jkab,ijkb->ai', tt_, gm[o, o, o, v]); W[o, v] = W[v, o].T
        J = es('pq,rs->pqrs', D0, D0) + es('pq,rs->pqrs', D, D0) + es('pq,rs->pqrs', D0, D)
        Gam = J - 0.5*J.transpose(0, 2, 1, 3)
        Gam[o, v, o, v] += 4*tt_.transpose(0, 2, 1, 3)
        Gam = 0.5*(Gam + Gam.transpose(1, 0, 2, 3)); Gam = 0.5*(Gam + Gam.transpose(0, 1, 3, 2))
        return D0 + D, 0.5*(Gam + Gam.transpose(2, 3, 0, 1)), W
    gam, Gam, W = densities(relaxed(t, z), tt)
    e1p, e2p = np.sum(gam*hm), 0.5*np.sum(Gam*gm); trG = np.einsum('pprr->', Gam)
    assert abs(np.trace(gam)-N) < 1e-10 and abs(e1p+e2p-ehf-e2) < 1e-9
    assert abs(hm@gam + es('prst,qrst->pq', gm, Gam) - W).max() < 1e-9
    # separate perturbations of h, g, S (built in the MO basis, carried to the AO basis)
    B = S@C; ao = lambda M: B@M@B.T
    E = lambda S_, h_, g_: canonical_energy(S_, h_, g_, no, dm)[1]
    R1, R2, R3 = rand_sym(), rand_sym(), rand_sym()
    gp = es('pq,rs->pqrs', R1, R1) - es('pq,rs->pqrs', R2, R2) + es('pq,rs->pqrs', R3, R3)
    gpa, SS = four(gp, B.T), es('pq,rs->pqrs', S, S)
    chk = [(np.sum(gam*R1), fd(lambda s: E(S, h+s*ao(R1), g), 1e-3)),
           (0.5*np.sum(Gam*gp), fd(lambda s: E(S, h, g+s*gpa), 1e-3)),
           (-np.sum(W*R2), fd(lambda s: E(S+s*ao(R2), h, g), 1e-3)),
           (N*(N-1)/2 - np.trace(P[o, o]), fd(lambda s: E(S, h, g+s*SS), 1e-3))]
    for a_, b_ in chk: assert abs(a_-b_) < 1e-7
    assert abs(0.5*trG - chk[3][1]) < 1e-7 and abs(trG - N*(N-1)) > 1e-3
    rr = mol.intor('int1e_r'); Z = mol.atom_charges().astype(float)
    dip = lambda d: Z@R - es('xmn,mn->x', rr, C@d@C.T)
    dfd = Z@R - np.array([fd(lambda s: E(S, h+s*rr[x], g), 5e-4) for x in range(3)])
    assert abs(dip(gam)-dfd).max() < 1e-7 and abs(dip(D0+P)-dfd).max() > 1e-6
    # gradient assembly
    s1 = mol.intor('int1e_ipovlp'); h1 = mol.intor('int1e_ipkin') + mol.intor('int1e_ipnuc')
    g1 = mol.intor('int2e_ip1')
    def gradient(gam_, Gam_, W_):
        ga, Ga, Wa = C@gam_@C.T, four(Gam_, C.T), C@W_@C.T
        out = np.zeros((4, len(R), 3))
        for a_, (_, _, p0, p1) in enumerate(mol.aoslice_by_atom()):
            for b_ in range(len(R)):
                if b_ != a_: out[0, a_] -= Z[a_]*Z[b_]*(R[a_]-R[b_])/np.linalg.norm(R[a_]-R[b_])**3
            with mol.with_rinv_origin(R[a_]): op = -Z[a_]*mol.intor('int1e_iprinv')
            out[1, a_] = 2*es('xmn,mn->x', op, ga) - 2*es('xmn,mn->x', h1[:, p0:p1], ga[p0:p1])
            out[2, a_] = -2*g1[:, p0:p1].reshape(3, -1) @ Ga[p0:p1].ravel()
            out[3, a_] = 2*es('xmn,mn->x', s1[:, p0:p1], Wa[p0:p1])
        return out
    parts = gradient(gam, Gam, W); gr = parts.sum(0)
    ghf = gradient(*densities(0*P, 0*tt)).sum(0); gnz = gradient(*densities(P, tt)).sum(0)
    num = np.zeros((len(R), 3, 2))
    for a_ in range(len(R)):
        for x in range(3):
            def displaced(s):
                Rn = R.copy(); Rn[a_, x] += s
                m, S_, h_, g_ = integrals(sym, Rn, basis)
                return canonical_energy(S_, h_, g_, no, dm) + m.energy_nuc()
            num[a_, x] = fd(displaced, 2e-3)
    dev, miss = abs(gr-num[..., 1]).max(), abs(gnz-num[..., 1]).max()
    torque = lambda y: np.linalg.norm(np.cross(R, y).sum(0))
    assert abs(ghf-num[..., 0]).max() < 1e-7 and dev < 1e-7 and miss > 1e-5
    assert abs(gr.sum(0)).max() < 1e-9 and torque(gr) < 1e-8
    assert abs(gnz.sum(0)).max() < 1e-9 and torque(gnz) > 1e-7
    vnn = mol.energy_nuc()
    print('model charges', Z.astype(int).tolist(), 'basis', basis, 'nao', n, 'nocc', no)
    for a_ in range(len(R)): print('  R%d' % (a_+1), R[a_].tolist(), 'bohr')
    row('E_RHF, E2, E_MP2 total:', [ehf+vnn, e2, ehf+e2+vnn], 'Eh')
    print('max|analytic-FD| %.1e, without z %.3e Eh/bohr' % (dev, miss))
    if not show: return
    row('Vnn, gam.h, Gam.g/2:', [vnn, e1p, e2p], 'Eh')
    row('eps occupied, LUMO:', e[:no+1], 'Eh')
    row('lowest eigenvalue of A:', amin, 'Eh')
    row('P_ii, tr P_oo, tr P_vv:', list(np.diag(P)[o])+[np.trace(P[o, o]), np.trace(P[v, v])], '(electrons)')
    row('max|L_ai|, norm L:', [abs(Lvec).max(), np.linalg.norm(Lvec)], 'Eh')
    row('max|z_ai|, norm z:', [abs(z).max(), np.linalg.norm(z)], '(dimensionless)')
    occ = np.linalg.eigvalsh(gam)[::-1]
    row('gam eigenvalues top 4, lowest:', list(occ[:4])+[occ[-1]], '(electrons)')
    row('W_ii, tr W_vv, tr W:', list(np.diag(W)[o])+[np.trace(W[v, v]), np.trace(W)], 'Eh')
    row('tr Gam, N(N-1):', [trG, N*(N-1)], '(pairs x 2)')
    for lab, c in zip(['random h', 'random g', 'random S', 'g + s SxS'], chk):
        row('dE/ds %s, formula and FD:' % lab, c, 'Eh')
    for lab, d in [('RHF', dip(D0)), ('unrelaxed', dip(D0+P)), ('relaxed', dip(gam)), ('FD', dfd)]:
        row('dipole %s:' % lab, d, 'e bohr')
    for lab, p in zip(['Vnn^x', 'gam.h^x', 'Gam.g^x/2', '-W.S^x'], parts):
        row('atom 2 %s:' % lab, p[1], 'Eh/bohr')
    for lab, y in [('MP2', gr), ('MP2 FD', num[..., 1]), ('RHF', ghf), ('no z', gnz)]:
        for a_ in range(len(R)): row('grad %s atom %d:' % (lab, a_+1), y[a_], 'Eh/bohr')
    print('torque full %.1e, without z %.3e Eh' % (torque(gr), torque(gnz)))
    print('net force full %.1e, without z %.1e Eh/bohr' % (abs(gr.sum(0)).max(), abs(gnz.sum(0)).max()))
    conv = pc['Hartree energy in eV'][0]/(pc['Bohr radius'][0]*1e10)
    row('1 Eh/bohr =', conv, 'eV/Angstrom')
    row('grad MP2 atom 2:', gr[1]*conv, 'eV/Angstrom')

study(['H']*4, np.array([[0, 0, 0], [0, 0, 1.4], [3.0, 0.5, 0.2], [3.5, 1.5, 1.2]]), '6-31g**', True)
study(['Li', 'H', 'H', 'H'], np.array([[0, 0, 0], [0, 0, 3.0], [4.0, 0.5, 0.0], [4.5, 1.5, 1.0]]), '6-31g', False)
print('OK')
```

Running it gives:

```
model charges [1, 1, 1, 1] basis 6-31g** nao 20 nocc 2
  R1 [0.0, 0.0, 0.0] bohr
  R2 [0.0, 0.0, 1.4] bohr
  R3 [3.0, 0.5, 0.2] bohr
  R4 [3.5, 1.5, 1.2] bohr
E_RHF, E2, E_MP2 total: -2.2345380 -0.0552445 -2.2897825 Eh
max|analytic-FD| 6.4e-12, without z 3.568e-03 Eh/bohr
Vnn, gam.h, Gam.g/2: 2.5276151 -7.1471976 2.3298000 Eh
eps occupied, LUMO: -0.6591400 -0.5142457 0.1926509 Eh
lowest eigenvalue of A: 0.4637974 Eh
P_ii, tr P_oo, tr P_vv: -0.0162107 -0.0190300 -0.0352407 0.0352407 (electrons)
max|L_ai|, norm L: 0.0119452 0.0279215 Eh
max|z_ai|, norm z: 0.0097057 0.0176338 (dimensionless)
gam eigenvalues top 4, lowest: 1.9838527 1.9810637 0.0109949 0.0095433 0.0000365 (electrons)
W_ii, tr W_vv, tr W: -1.3470957 -1.0647862 -0.0757157 -2.4875976 Eh
tr Gam, N(N-1): 12.0704814 12.0000000 (pairs x 2)
dE/ds random h, formula and FD: 0.3680547 0.3680547 Eh
dE/ds random g, formula and FD: 0.0251569 0.0251569 Eh
dE/ds random S, formula and FD: -0.1122642 -0.1122642 Eh
dE/ds g + s SxS, formula and FD: 6.0352407 6.0352407 Eh
dipole RHF: -0.0394939 -0.0150901 0.0079853 e bohr
dipole unrelaxed: -0.0393843 -0.0150132 0.0079730 e bohr
dipole relaxed: -0.0378634 -0.0139157 0.0077931 e bohr
dipole FD: -0.0378634 -0.0139157 0.0077931 e bohr
atom 2 Vnn^x: 0.1489610 0.0413603 -0.5481446 Eh/bohr
atom 2 gam.h^x: -0.1556598 -0.0398366 1.3931930 Eh/bohr
atom 2 Gam.g^x/2: 0.0433322 0.0107540 -0.5961511 Eh/bohr
atom 2 -W.S^x: -0.0195666 -0.0070289 -0.2371207 Eh/bohr
grad MP2 atom 1: 0.0191611 0.0053806 -0.0118719 Eh/bohr
grad MP2 atom 2: 0.0170668 0.0052489 0.0117766 Eh/bohr
grad MP2 atom 3: -0.0349310 -0.0355851 -0.0300353 Eh/bohr
grad MP2 atom 4: -0.0012969 0.0249556 0.0301305 Eh/bohr
grad MP2 FD atom 1: 0.0191611 0.0053806 -0.0118719 Eh/bohr
grad MP2 FD atom 2: 0.0170668 0.0052489 0.0117766 Eh/bohr
grad MP2 FD atom 3: -0.0349310 -0.0355851 -0.0300353 Eh/bohr
grad MP2 FD atom 4: -0.0012969 0.0249556 0.0301305 Eh/bohr
grad RHF atom 1: 0.0210151 0.0056847 -0.0140021 Eh/bohr
grad RHF atom 2: 0.0182190 0.0057818 0.0140106 Eh/bohr
grad RHF atom 3: -0.0374067 -0.0373768 -0.0317242 Eh/bohr
grad RHF atom 4: -0.0018274 0.0259103 0.0317157 Eh/bohr
grad no z atom 1: 0.0191351 0.0053665 -0.0083037 Eh/bohr
grad no z atom 2: 0.0169110 0.0051968 0.0082331 Eh/bohr
grad no z atom 3: -0.0335404 -0.0329135 -0.0274027 Eh/bohr
grad no z atom 4: -0.0025057 0.0223502 0.0274733 Eh/bohr
torque full 2.7e-15, without z 1.899e-05 Eh
net force full 6.7e-16, without z 7.9e-16 Eh/bohr
1 Eh/bohr = 51.4220675 eV/Angstrom
grad MP2 atom 2: 0.8776084 0.2699096 0.6055779 eV/Angstrom
model charges [3, 1, 1, 1] basis 6-31g nao 15 nocc 3
  R1 [0.0, 0.0, 0.0] bohr
  R2 [0.0, 0.0, 3.0] bohr
  R3 [4.0, 0.5, 0.0] bohr
  R4 [4.5, 1.5, 1.0] bohr
E_RHF, E2, E_MP2 total: -9.0963731 -0.0305500 -9.1269231 Eh
max|analytic-FD| 1.0e-10, without z 1.962e-03 Eh/bohr
OK
```
